# Exact Kohn–Sham and correlation potentials of Hooke's atom

## Problem

Two electrons in a spin singlet are held in a harmonic trap and repel each other by the full Coulomb interaction. This is Hooke's atom. In Hartree atomic units, used throughout,

$$
H=-\tfrac12\nabla_1^2-\tfrac12\nabla_2^2+\tfrac12k(r_1^2+r_2^2)+\frac1{r_{12}},\qquad k=\tfrac14 .
$$

(a) Find the ground-state wavefunction and energy.

(b) Obtain the density $n(r)$ in closed form.

(c) Find the Kohn–Sham potential $v_s(r)$ whose two non-interacting electrons have this density. Fix its additive constant by requiring $v_s-v_{\rm ext}\to0$ at infinity, where $v_{\rm ext}=r^2/8$. What is the orbital energy, and what does it mean?

(d) Split $v_s-v_{\rm ext}$ into Hartree, exchange and correlation parts, and describe the correlation potential.

## Hints

1. Use $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$ and $\mathbf s=\mathbf r_1-\mathbf r_2$. For the relative motion try a linear polynomial times a Gaussian.
2. With electron 1 fixed, the integral over electron 2 is a Gaussian average of $1+s+s^2/4$. To average $s$, use $\nabla^2s=2/s$: the average of $1/s$ is the electrostatic potential of a Gaussian charge.
3. Two electrons of opposite spin share one orbital, so the density determines that orbital. Solve its Schrödinger equation for the potential.
4. The function $r v_H$ obeys a one-dimensional Poisson equation. For this singlet, exchange cancels half of the Hartree potential.

## Solution

### (a) Wavefunction and energy

Since $\nabla_{1,2}=\frac12\nabla_R\pm\nabla_s$ and $r_1^2+r_2^2=2R^2+s^2/2$, the Hamiltonian separates. With $k=\omega^2$,

$$
H=\left[-\tfrac14\nabla_R^2+\omega^2R^2\right]+\left[-\nabla_s^2+\tfrac14\omega^2s^2+\frac1s\right].
$$

The first bracket is an oscillator of mass 2 and frequency $\omega$. Its lowest energy is $3\omega/2$, with wavefunction $e^{-\omega R^2}$.

For the relative motion put $u=s\varphi=p(s)e^{-\omega s^2/4}$ with $p=s+bs^2$. In an $s$-wave the equation is $-u''+(\omega^2s^2/4+1/s)u=\lambda u$. Differentiating the Gaussian cancels the quadratic potential and leaves

$$
-p''+\omega s p'+\tfrac{\omega}{2}p+\frac ps=\lambda p .
$$

Comparing powers of $s$ gives three conditions:

- $s^0$: $-2b+1=0$, so $b=1/2$.
- $s^2$: $2b\omega+b\omega/2=\lambda b$, so $\lambda=5\omega/2$.
- $s^1$: $3\omega/2+b=\lambda$, so $\omega=b=1/2$.

Thus this linear polynomial works at $k=1/4$, the value in the problem. The energies are $3/4$ for the centre of mass and $5/4$ for the relative motion:

$$
E=2,\qquad \Psi=N\left(1+\frac{r_{12}}2\right)e^{-(r_1^2+r_2^2)/4}.
$$

The factor $1+s/2$ has no zero for $s\ge0$, so $\varphi$ is the lowest $s$-wave state; a centrifugal term would raise the energy. The function is symmetric under exchange of positions, as a singlet requires.

### (b) Density

Define

$$
a=\sqrt{2/\pi},\qquad g=e^{-r^2/2},\qquad F=\operatorname{erf}(r/\sqrt2),
$$

so that $g'=-rg$ and $F'=ag$. The density counts both electrons:

$$
n(r)=2N^2g\int d^3r_2\,\left(1+s+\tfrac14s^2\right)e^{-r_2^2/2}
=2N^2(2\pi)^{3/2}g\,G(r).
$$

Here $G=\langle1+s+s^2/4\rangle$ is an average over a Gaussian $\mathbf r_2$ with unit variance in each component. The cross term in $s^2$ averages to zero, so $\langle s^2\rangle=r^2+3$.

Let $m(r)=\langle s\rangle$. The charge density $(2\pi)^{-3/2}g$ has potential $F/r$: indeed $F''=-arg$, which is $-4\pi r$ times that density, and $F/r$ is finite at the centre and tends to $1/r$. Hint 2 therefore gives $\nabla^2m=2F/r$, or

$$
(rm)''=2F .
$$

At the centre $(rm)'=m(0)=a\int_0^\infty x^3e^{-x^2/2}dx=2a$. Since $\int_0^rF\,dx=rF-a(1-g)$, one integration gives

$$
(rm)'=2rF+2ag .
$$

For the next, integration by parts gives $\int_0^r2xF\,dx=r^2F-F+arg$, while $\int_0^r2ae^{-x^2/2}dx=2F$. Adding them and dividing by $r$,

$$
m=\left(r+\frac1r\right)F+ag .
$$

Hence

$$
G=\frac74+\frac{r^2}4+\left(r+\frac1r\right)F+ag .
$$

For the normalization both positions are Gaussian. Each component of $\mathbf s$ then has variance 2, so $\langle s\rangle=2a\sqrt2=4/\sqrt\pi$ and $\langle s^2\rangle=6$. Therefore $N^{-2}=(2\pi)^3C$ with

$$
C=1+\frac4{\sqrt\pi}+\frac64=\frac52+\frac4{\sqrt\pi}\approx4.7568,
$$

and

$$
\boxed{\,n(r)=\frac{2\,g\,G}{(2\pi)^{3/2}C}\,}
$$

At the centre $F/r\to a$, so $G(0)=7/4+2a$ and $n(0)=0.08932$ bohr$^{-3}$. Direct quadrature of $\Psi^2$ tests the formula and agrees to rounding error.

### (c) Kohn–Sham potential and orbital energy

The doubly occupied orbital is $\sqrt{n/2}$. It has no node, so it is the lowest orbital of its potential. Its equation $-\frac12\nabla^2\sqrt n+v_s\sqrt n=\varepsilon\sqrt n$ gives

$$
v_s=\varepsilon+\frac{\nabla^2\sqrt n}{2\sqrt n}.
$$

Shifting $v_s$ and $\varepsilon$ together leaves the density unchanged, which is why a condition at infinity is needed.

Write $L=\ln\sqrt n$. Then $\nabla^2\sqrt n/\sqrt n=\nabla^2L+(L')^2$. Apart from a constant, $L=-r^2/4+\frac12\ln G$, so

$$
L'=-\frac r2+\frac{G'}{2G},\qquad
\nabla^2L=-\frac32+\frac{\nabla^2G}{2G}-\frac{(G')^2}{2G^2}.
$$

Squaring $L'$, adding and halving,

$$
v_s=\varepsilon+\frac{r^2}8-\frac34+\frac{\nabla^2G-rG'}{4G}-\frac18\left(\frac{G'}G\right)^2 .
$$

The trap potential $r^2/8$ has reappeared from the Gaussian. The derivatives follow from part (b), with $m'=[(rm)'-m]/r$:

$$
G'=\frac r2+\left(1-\frac1{r^2}\right)F+\frac{ag}r,\qquad
\nabla^2G=\frac32+\frac{2F}r .
$$

At large $r$, $G\simeq r^2/4$ and $rG'\simeq r^2/2$. The first fraction tends to $-1/2$ and the squared term to zero. Thus $v_s-v_{\rm ext}\to\varepsilon-5/4$, and the condition at infinity requires

$$
\boxed{\,\varepsilon=\tfrac54\ \text{hartree}\approx34.01\ \text{eV}\,}
$$

The potential beyond the trap is then

$$
\boxed{\,v_{\rm Hxc}=v_s-\frac{r^2}8=\frac12+\frac{\nabla^2G-rG'}{4G}-\frac18\left(\frac{G'}G\right)^2\,}
$$

One electron alone in this trap has energy $3\omega/2=3/4$, so

$$
\varepsilon=E(2)-E(1)=2-\tfrac34=\tfrac54 .
$$

The orbital energy is minus the energy needed to go from two electrons to one. It is positive because the trap potential is measured from its minimum and grows without limit: there is no free-electron threshold at zero. It also equals the relative energy in part (a), because the centre of mass and a single electron have the same frequency and hence the same ground-state energy.

Solving the radial Kohn–Sham equation forward in this $v_s$ tests the inversion. The grid calculation returns $1.249999$ hartree and reproduces the density with a largest absolute error of $2.3\times10^{-7}$ bohr$^{-3}$.

### (d) Hartree, exchange and correlation

The Hartree potential obeys $(rv_H)''=-4\pi rn$. Because $4\pi/(2\pi)^{3/2}=a$, this is

$$
(rv_H)''=-\frac{2a}C\,S,\qquad
S=g\left[\frac{7r}4+\frac{r^3}4+(r^2+1)F+arg\right].
$$

At infinity $rv_H\to2$, the total charge, and its slope vanishes. Let $A(r)=\int_r^\infty S\,dx$ and $B(r)=\int_r^\infty A\,dx$. Then $rv_H=2-(2a/C)B$.

For $A$, the polynomial terms use $\int_r^\infty xg\,dx=g$ and $\int_r^\infty x^3g\,dx=(r^2+2)g$; inside integrals $g$ and $F$ are functions of $x$. The others are

$$
\int_r^\infty gF\,dx=\frac{1-F^2}{2a},\qquad
\int_r^\infty x^2gF\,dx=rgF+\frac{1-F^2}{2a}+\frac{ag^2}2 .
$$

The first holds because $(F^2)'=2agF$, the second on integrating $(xgF)'=gF-x^2gF+axg^2$. The last term of $S$ adds another $ag^2/2$, so

$$
A=\left(\frac94+\frac{r^2}4\right)g+rgF+\frac{1-F^2}a+ag^2 .
$$

For $B$, put $J=\int_r^\infty e^{-x^2}dx=\frac{\sqrt\pi}2[1-\operatorname{erf}(r)]$. By parts,

$$
\begin{aligned}
\int_r^\infty x^2g\,dx&=rg+\frac{1-F}a,\qquad
\int_r^\infty xgF\,dx=gF+aJ,\\
\int_r^\infty(1-F^2)\,dx&=-r(1-F^2)+2a(gF+aJ).
\end{aligned}
$$

Together with $\int_r^\infty g\,dx=(1-F)/a$, these give

$$
B=\frac{5(1-F)}{2a}+\frac{rg}4+3gF+4aJ-\frac{r(1-F^2)}a .
$$

Multiply by $2a/C$ and subtract from 2. Since $2C=5+8/\sqrt\pi$, the constants cancel:

$$
\boxed{\,v_H=\frac{5F+\frac8{\sqrt\pi}\operatorname{erf}(r)-\frac a2rg-6agF+2r(1-F^2)}{Cr}\,}
$$

The numerator vanishes at $r=0$, so $v_H$ is finite there. Quadrature of the density at four radii tests this result.

Let $U=\frac12\int nv_H\,d^3r$ be the Hartree energy. It includes each electron's repulsion from its own density. Each spin density is $n/2$, and exchange acts between equal spins, so each spin contributes $-U/4$. Hence $E_x=-U/2$, and differentiation with respect to $n$ gives $v_x=-v_H/2$, with the constant chosen so that it vanishes at infinity. The remainder is

$$
\boxed{\,v_c=v_{\rm Hxc}-v_H-v_x=v_{\rm Hxc}-\tfrac12v_H\,}
$$

Both this exchange relation and the single-orbital inversion rely on one doubly occupied orbital. With several occupied orbitals, $\sqrt n$ is no longer proportional to an orbital, and this route fails.

At the centre $G'=0$. Expanding the numerator of $v_H$ to first order in $r$ gives

$$
v_{\rm Hxc}(0)=\frac12+\frac{3/2+2a}{7+8a}=0.73132,\qquad
v_H(0)=\frac{9a/2+4/\pi+2}{C}=1.44294 .
$$

Thus $v_c(0)=0.73132-0.72147=+0.00985$ hartree. At $r=2$ bohr, starting from $v_s=0.93403$ hartree,

$$
v_c=0.93403-\frac{2^2}8-\frac{0.93490}2=-0.03342\ \text{hartree}.
$$

The correlation potential is positive at the centre, crosses zero at $0.461$ bohr, reaches a minimum of $-0.0359$ hartree at $1.664$ bohr, and becomes positive again beyond $5.108$ bohr. At $r=1.5$ bohr its size is $0.03517/0.55358$, about 6% of the exchange potential there. Correlation is a small correction to the potential here, but it is not attractive everywhere.

The total $v_s$ is slightly lower at $0.5$ bohr ($0.72840$ hartree) than at the centre ($0.73132$). Between these points the trap rises by $0.03125$ hartree, while $v_{\rm Hxc}$ falls by $0.03417$. The repulsive part therefore outweighs the trap over this short distance.

## Variation 1: the tail of the correlation potential

**Question.** How does $v_c$ approach zero at large distance?

**Solution.** Drop terms of Gaussian smallness, so $F\to1$ and $g\to0$, and put $x=1/r$. Then

$$
4G=r^2(1+4x+7x^2+4x^3),\qquad
\nabla^2G-rG'=r^2\left(-\tfrac12-x+\tfrac32x^2+3x^3\right).
$$

The reciprocal of the first polynomial is $1-4x+9x^2-12x^3+\dots$, so

$$
\frac{\nabla^2G-rG'}{4G}=-\frac12+x+x^2-6x^3+\dots
$$

Also $G'/G=2x-4x^2+\dots$, so $\frac18(G'/G)^2=\frac12x^2-2x^3+\dots$. Therefore

$$
v_{\rm Hxc}=\frac1r+\frac1{2r^2}-\frac4{r^3}+\dots
$$

In the same limit $v_H=2/r$. Subtracting half of it removes the $1/r$ term:

$$
v_c=\frac1{2r^2}-\frac4{r^3}+\dots
$$

The $1/r$ in $v_{\rm Hxc}$ is the repulsion from the one other electron; Hartree and exchange supply it together. Correlation leaves a positive inverse-square tail. The coefficients are derived for $k=1/4$ and should not be carried over to a trap of another strength or to an atom with a nucleus.

At $r=1000$ bohr the expansion predicts $r^2v_c=0.5-0.004=0.496$, against the computed $0.496010$. At moderate distance two terms are too few: they put the outer zero at $r=8$ bohr instead of $5.108$. The actual outer maximum is only $0.0020$ hartree, at $8.15$ bohr. At $8$ bohr the density is already about $9\times10^{-15}$ bohr$^{-3}$, so this region has negligible weight in the energy.

## Variation 2: the correlation energy and a virial check

**Question.** Find the correlation energy, and check the potential $v_c$ against energies taken from the wavefunction.

**Solution.** The averages used for $C$ also give the interaction energy. For Gaussian positions $\langle1/s\rangle=1/\sqrt\pi$, so

$$
V_{ee}=\frac{\langle1/s\rangle+1+\langle s\rangle/4}{C}=\frac{1+2/\sqrt\pi}{C}=0.447443\ \text{hartree}.
$$

Integrating the density with $r^2/8$ gives the trap energy $E_{\rm ext}=0.888139$ hartree. The kinetic energy is what remains of $E=2$:

$$
T=2-0.888139-0.447443=0.664418\ \text{hartree}.
$$

The Kohn–Sham kinetic energy is $T_s=\frac12\int|\nabla\sqrt n|^2d^3r=0.635246$ hartree, and $U=1.030250$ hartree. Since $U+E_x=U/2=0.515125$ hartree,

$$
E_c=2-0.635246-0.888139-0.515125=-0.038510\ \text{hartree},
$$

or about $-1.048$ eV. Its kinetic part is $T_c=T-T_s=+0.029172$ hartree. The interaction part is $V_{ee}-U/2=-0.067682$ hartree. Correlation lowers the repulsion by more than it raises the kinetic energy.

For the check, contract all coordinates by a factor $\gamma$. The kinetic energy scales as $\gamma^2$ and the repulsion as $\gamma$. The energy is stationary at $\gamma=1$ for the interacting ground state, and likewise for the Kohn–Sham one:

$$
2T+V_{ee}=\int n\,rv_{\rm ext}'\,d^3r,\qquad
2T_s=\int n\,rv_s'\,d^3r .
$$

Subtracting the second from the first gives $2T_c+V_{ee}=-\int n\,rv_{\rm Hxc}'\,d^3r$. Scaling the density in the Hartree energy gives $\int n\,rv_H'\,d^3r=-U$, so the part $v_H/2$ of $v_{\rm Hxc}$ contributes $+U/2$ on the right. Moving it to the left and using $E_c=T_c+V_{ee}-U/2$,

$$
E_c+T_c=-\int n\,rv_c'\,d^3r .
$$

The left side is $-0.038510+0.029172=-0.009338$ hartree. The integral over the closed-form potential also gives $-0.009338$ hartree. This tests the shape of $v_c$, but a constant added to $v_c$ would pass unnoticed because only its slope enters. The condition at infinity in part (c) fixes that constant. The numerical output below lists the potentials at further radii.

## Computed values

```
Hooke's atom, force constant 1/4; Hartree atomic units
Trap frequency omega = 0.5000 hartree
Two-electron energy = 2.000000 hartree
Local energy, min and max over 8 points = 2.000000000, 2.000000000 hartree
One-electron energy = 0.750000 hartree
Relative level on grid = 1.249998 hartree
Orbital energy E(2)-E(1) = 1.250000 hartree
Orbital energy = 34.0142 eV
Orbital energy from forward KS solve = 1.249999 hartree
Constant C = 4.756758 (dimensionless)
Integrated density = 2.00000000 electrons
Largest density error, quadrature = 8.6e-16 bohr^-3
Largest density error, KS grid = 2.3e-07 bohr^-3
Columns: r (bohr), n (bohr^-3), then v_s, v_H, v_Hxc, v_x, v_c
(all potentials in hartree)
  0.0 0.089319 0.73132 1.44294 0.73132 -0.72147 0.00985
  0.5 8.184e-02 0.72840 1.39737 0.69715 -0.69868 -0.00153
  1.0 6.233e-02 0.73903 1.27410 0.61403 -0.63705 -0.02303
  1.5 3.856e-02 0.79966 1.10716 0.51841 -0.55358 -0.03517
  2.0 1.895e-02 0.93403 0.93490 0.43403 -0.46745 -0.03342
  3.0 2.175e-03 1.44115 0.66333 0.31615 -0.33167 -0.01551
  4.0 8.956e-05 2.24546 0.49992 0.24546 -0.24996 -0.00450
  5.0 1.313e-06 3.32474 0.40000 0.19974 -0.20000 -0.00025
  6.0 6.878e-09 4.66798 0.33333 0.16798 -0.16667 0.00132
  8.0 8.748e-15 8.12700 0.25000 0.12700 -0.12500 0.00200
 10.0 1.897e-22 12.60185 0.20000 0.10185 -0.10000 0.00185
Inner zero of v_c: r = 0.4613 bohr
Minimum of v_c: r = 1.6638 bohr, value = -0.035902 hartree
Outer zero of v_c: r = 5.1082 bohr
Outer maximum of v_c: r = 8.1457 bohr, value = 0.002006 hartree
r^2 v_c at r = 1000 bohr: 0.496010 hartree bohr^2
Kinetic energy T = 0.664418 hartree
Kohn-Sham kinetic energy T_s = 0.635246 hartree
Trap energy E_ext = 0.888139 hartree
Electron repulsion V_ee = 0.447443 hartree
Hartree energy U = 1.030250 hartree
Exchange energy E_x = -0.515125 hartree
Correlation energy E_c = -0.038510 hartree
Correlation energy E_c = -1.0479 eV
Kinetic correlation T_c = 0.029172 hartree
E_c + T_c = -0.009338 hartree
Virial integral of v_c = -0.009338 hartree
```
